Dear colleague,

The Auger lifetime formula with excitons rests on an assumption that matters for your gold-doped n-type silicon at room temperature: electrons and holes that are not bound to each other are treated as if they did not attract each other. Below I show where this enters, derive the first correction, and evaluate it for 10¹⁶ electrons per cm$^{3}$ at 300 K.

\textbf{The formula and its premises.} A gold centre captures a hole, and an electron at the same place carries off the energy. Let $N_T$ be the density of centres ready to capture a hole, and $T_A$ the Auger coefficient, defined so that the capture rate per volume is $N_T T_A$ times the joint density of electrons and holes at the centre. I take $T_A$ to be the same for bound and unbound pairs and independent of their relative momentum. The potential of the centre itself is absorbed in $T_A$.

Let $n$ and $p$ be the densities of unbound electrons and holes, and $n_x$ that of excitons in their ground state. The carriers are non-degenerate, and holes are so few that binding does not deplete the electrons. The bands are isotropic and parabolic, and the attraction is the Coulomb law divided by the static dielectric constant $\varepsilon$, without screening by other carriers. With binding energy $E_x$, radius $a$ and reduced mass $\mu$,
\begin{equation}
a=\frac{e^2}{8\pi\varepsilon\varepsilon_0E_x},\qquad
E_x=\frac{\hbar^2}{2\mu a^2},\qquad
\gamma\equiv\frac{E_x}{kT}.
\label{scales}
\end{equation}

Equilibrium requires the chemical potential of the exciton to equal the sum of those of electron and hole. I neglect exchange splitting, so the internal degeneracy of the exciton is the product of the two carrier degeneracies and cancels. The three thermal wavelengths combine into that of the reduced mass:
\begin{equation}
n_x=npK,\qquad K=\lambda^3e^{\gamma},\qquad
\lambda=\frac{h}{\sqrt{2\pi\mu kT}}.
\label{saha}
\end{equation}
The ground-state wave function $e^{-r/a}/\sqrt{\pi a^3}$ puts an electron density $1/(\pi a^3)$ at the position of its hole. If unbound pairs are uncorrelated, their joint density is $np$, and the capture rate is
\begin{equation}
R_0=N_TT_A\left(np+\frac{n_x}{\pi a^3}\right)
=N_TT_A\,np\,(1+g),\qquad
g=\frac{\lambda^3}{\pi a^3}e^{\gamma}=8\sqrt{\pi}\,\gamma^{3/2}e^{\gamma}.
\label{rate0}
\end{equation}
The last form follows from $\lambda^2=4\pi a^2\gamma$, which is equation (\ref{scales}) inserted in (\ref{saha}). Dividing by all holes, $p+n_x$, gives
\begin{equation}
\frac{1}{\tau_0}=N_TT_A\,\frac{n(1+g)}{1+nK}.
\label{tau0}
\end{equation}
Excitons thus multiply the capture rate at given $n$ and $p$ by $1+g$. I have left out the encounter of a bound hole with a second, unbound electron; this requires $n\pi a^3\ll1$.

\textbf{Where the assumption sits.} It is the bare ``1'' in $1+g$. The attraction that builds the exciton has been switched off for every pair with positive relative energy. Such a pair is not bound, but its electron is still drawn towards the hole, and Auger capture samples the density at zero separation.

\textbf{The corrected contact density.} For relative wave vector $\mathbf{k}$, the scattering state in an attractive Coulomb potential, normalised like a plane wave of unit density, is
\begin{equation}
\psi_{\mathbf{k}}(\mathbf{r})=e^{\pi\eta/2}\,\Gamma(1-i\eta)\,
e^{i\mathbf{k}\cdot\mathbf{r}}\,
{}_1F_1\bigl(i\eta;1;i(kr-\mathbf{k}\cdot\mathbf{r})\bigr),
\qquad \eta=\frac{1}{ka}.
\label{coulomb}
\end{equation}
At $r=0$ the hypergeometric function equals 1. With $|\Gamma(1-i\eta)|^2=\pi\eta/\sinh\pi\eta$, the contact density relative to an uncorrelated pair is
\begin{equation}
S(k)=|\psi_{\mathbf{k}}(0)|^2=\frac{2\pi\eta}{1-e^{-2\pi\eta}}.
\label{sommerfeld}
\end{equation}
This is the Sommerfeld factor. It exceeds 1 for every finite $k$, and it grows as $2\pi/(ka)$ when $k$ goes to zero.

The behaviour at the edge between bound and unbound states checks the factor. The bound $s$ level with quantum number $j$ has energy $-E_x/j^2$ and contact density $1/(\pi a^3j^3)$. For large $j$ the level spacing is $2E_x/j^3$, so the contact density per unit energy is $1/(2\pi a^3E_x)$. Above the edge $E=E_xa^2k^2$, and the same quantity is
\begin{equation}
\frac{k^2}{2\pi^2}\,\frac{dk}{dE}\,S(k)\;\longrightarrow\;
\frac{1}{2\pi a^3E_x}\qquad(k\to0).
\label{edge}
\end{equation}
The two sides meet. With $S=1$ the upper side would fall to zero at the edge, so the uncorrelated treatment puts a step there that the Coulomb problem does not have.

\textbf{The thermal average.} Relative energies of unbound pairs follow the Maxwell distribution. With $u^2=E/kT$ one has $2\pi\eta=2\pi\sqrt{\gamma}/u\equiv x$, and
\begin{equation}
\bar S=\frac{4}{\sqrt{\pi}}\int_0^\infty u^2e^{-u^2}\,
\frac{x}{1-e^{-x}}\,du .
\label{average}
\end{equation}
Now split the integrand with
\begin{equation}
\frac{x}{1-e^{-x}}=x+\frac{x}{e^{x}-1}.
\label{split}
\end{equation}
The first term integrates in closed form to $4\sqrt{\pi\gamma}$. The second lies between 0 and 1 for every positive $x$, and so does its average. Hence
\begin{equation}
4\sqrt{\pi\gamma}<\bar S<1+4\sqrt{\pi\gamma}.
\label{bounds}
\end{equation}

Replacing the bare 1 by $\bar S$ gives the corrected lifetime:
\begin{equation}
\frac{1}{\tau}=N_TT_A\,\frac{n(\bar S+g)}{1+nK},\qquad
C\equiv\frac{\tau_0}{\tau}=\frac{\bar S+g}{1+g}
=1+\frac{\bar S-1}{1+g}.
\label{result}
\end{equation}
The denominator is unchanged because I keep the ideal-gas count of unbound carriers and correct their density at contact. The correction shortens the lifetime, since $\bar S>1$.

\textbf{Your sample.} For silicon I use the static dielectric constant 11.7 (300 K, listed by the Ioffe Institute). The exciton binding energy is an assumed model parameter, $E_x=$ 15 meV. The numbers below therefore belong to this model of your sample. Equation (\ref{scales}) gives $a=$ 4.10 nm and a reduced mass of 0.151 free-electron masses.

At 300 K the binding energy is 0.580 times $kT$. The exciton term is $g=$ 11.2, and the average contact factor is $\bar S=$ 5.48, where the uncorrected formula has 1. The closed term $4\sqrt{\pi\gamma}$ alone gives 5.40. The result is
\begin{equation}
C=\frac{\bar S+g}{1+g}=\mbox{1.37} .
\label{number}
\end{equation}
The capture rate is thus 37\% higher than the formula with uncorrelated pairs predicts. Unbound pairs supply 33\% of the captures, whereas the uncorrected formula assigns them 8.2\%.

Two dilution conditions can be checked with the same numbers. The product $n\pi a^3$ is 0.0022, so a second electron inside an exciton is rare. The product $n\lambda^3$ is 0.014. The electron mass exceeds the reduced mass, so the electron's own thermal wavelength is shorter than $\lambda$, and the electrons are non-degenerate.

\textbf{What happens on cooling.} Suppose that $n$, $\varepsilon$ and $E_x$ keep their values as the temperature falls; this is again an assumption of the model. The fraction of holes bound in excitons is $nK/(1+nK)$. The table follows from equations (\ref{saha}), (\ref{rate0}), (\ref{average}) and (\ref{result}).

\begin{center}
\begin{tabular}{ccccc}
$T$ (K) & holes bound (\%) & $g$ & $\bar S$ & $C$\\
\hline
300 & 2.37 & 11.2 & 5.48 & 1.37\\
150 & 10.9 & 56.6 & 7.67 & 1.12\\
75 & 52.6 & 511 & 10.8 & 1.02\\
\end{tabular}
\end{center}

The contact factor $\bar S$ rises on cooling, but $g$ rises faster, so $C$ moves towards 1. For large $\gamma$ equation (\ref{bounds}) gives $\bar S\to4\sqrt{\pi\gamma}$ to leading order, and therefore
\begin{equation}
\frac{\bar S}{g}\;\longrightarrow\;\frac{e^{-\gamma}}{2\gamma}.
\label{cold}
\end{equation}
The unbound contribution dies out exponentially. When in addition $nK\gg1$, nearly all holes are bound, and equation (\ref{result}) reduces to
\begin{equation}
\frac{1}{\tau}\;\longrightarrow\;\frac{N_TT_A}{\pi a^3}.
\label{plateau}
\end{equation}
At fixed $N_T$ this plateau does not depend on the electron density $n$, and it survives the correction. Your sample at 300 K is far from it: $nK$ is 0.024, and the rate still rises almost in proportion to $n$.

\textbf{Excited excitons.} The formula also omits bound levels above the ground state. At given $n$ and $p$, their contact densities would add to $\bar S+g$ the sum
\begin{equation}
8\sqrt{\pi}\,\gamma^{3/2}\sum_{j=2}^{\infty}\frac{e^{\gamma/j^2}}{j^3},
\label{excited}
\end{equation}
which is 1.41 at 300 K. The unbound pairs add $\bar S-1=$ 4.48. At 300 K the attraction between unbound carriers is thus the larger of the two corrections, and it is the one contained in $C$.

\textbf{What this means for your data.} Suppose you attribute a measured lifetime at 300 K to this channel and extract $T_A$ with equation (\ref{tau0}). Within the model with ground-state excitons, the value comes out too large by the factor $C$, and dividing it by 1.37 repairs it.

A doping series at fixed temperature and fixed $N_T$ cannot reveal the error. Both lifetime formulas have the same dependence on $n$, with logarithmic slope
\begin{equation}
\frac{d\ln(1/\tau)}{d\ln n}=\frac{1}{1+nK},
\label{slope}
\end{equation}
and $\bar S$ enters as a prefactor, just as $T_A$ does. A temperature series can reveal it. Within the model with ground-state excitons and fixed $\varepsilon$ and $E_x$, if $T_A$ itself does not vary with temperature, the uncorrected analysis will return a $T_A$ that appears to fall by a factor 1.34 between 300 K and 75 K. That apparent drift is the missing attraction between unbound electrons and holes.

With best regards,

Your theorist